\section*{Ionic conductivity from density, diffusivity and temperature}

\section*{Problem}

A solid contains $n=10^{28}\ \mathrm{m^{-3}}$ monovalent positive ions that move by thermally activated hops. Their diffusivity at $T=500\ \mathrm{K}$ is $D=10^{-12}\ \mathrm{m^2/s}$.

\begin{enumerate}
\item Show how the mobility in a weak field follows from $D$ and $T$, without assuming that the ions are independent.
\item Calculate the conductivity.
\item Find how far the result depends on the temperature and on the field strength.
\end{enumerate}

There is one mobile species, the medium is isotropic, and electronic conduction is absent. At this density the ions block and repel one another, so the meaning of $D$ must be fixed. Let $X$ be the sum of the displacements of $N$ ions along one axis. Without a field,
\begin{equation}
D=\lim_{t\to\infty}\frac{\langle X^2\rangle_0}{2Nt}.
\label{eq:D}
\end{equation}
This is the charge diffusivity. The $N$ ions are the same ones that are counted in $n$, including any that seldom move.

\section*{Hints}

\begin{enumerate}
\item Write the current density in terms of the mean drift velocity.
\item Compare the probability of a sequence of hops in the field with that of the same sequence run backwards. Which work does the field do?
\item Use the resulting relation between $P(X)$ and $P(-X)$ to find $\langle X\rangle$ to first order in the field.
\item Work with the thermal voltage $k_{\mathrm B}T/q$, which keeps the powers of ten small.
\end{enumerate}

\section*{Full solution}

\subsection*{From diffusivity to mobility}

Ions of charge $q$ with mean velocity $v$ carry the current density $j=nqv$. In a weak field $v=\mu E$, which defines the mobility $\mu$. Since $j=\sigma E$,
\begin{equation}
\sigma=nq\mu .
\label{eq:sigmamu}
\end{equation}

To find $\mu$, consider a sample closed on itself along the field, so that ions can circulate without meeting an electrode. Let $H_a$ be the energy of arrangement $a$ of all the ions, including their interactions. A hop from $a$ to $b$ changes $X$ by $\delta$, and the field does work $qE\delta$. Contact with a heat bath fixes the ratio of the forward and backward rates:
\begin{equation}
\frac{k(a\to b)}{k(b\to a)}
=\exp\left[-\frac{H_b-H_a-qE\delta}{k_{\mathrm B}T}\right].
\end{equation}

Start from field-free equilibrium, where arrangement $a$ has probability proportional to $e^{-H_a/k_{\mathrm B}T}$, and switch on $E$ at $t=0$. Take a path from $a_0$ to $a_m$ with total displacement $X$. The reversed path visits the same arrangements for the same times, so the probabilities of waiting without a hop cancel in the ratio. The starting probabilities and the hop rates remain:
\begin{align}
\frac{P[\text{path}]}{P[\text{reverse}]}
&=\exp\left[-\frac{H_{a_0}-H_{a_m}}{k_{\mathrm B}T}\right]
\exp\left[-\frac{H_{a_m}-H_{a_0}-qEX}{k_{\mathrm B}T}\right]\nonumber\\
&=e^{bX},\qquad b=\frac{qE}{k_{\mathrm B}T}.
\end{align}
The energies have cancelled. Summing over all paths with the same $X$ gives
\begin{equation}
P(X)=e^{bX}P(-X).
\label{eq:reversal}
\end{equation}

Multiply by $X$, sum, and rename $X=-Y$ on the right:
\begin{align}
\langle X\rangle&=\sum_X Xe^{bX}P(-X)
=-\sum_Y Ye^{-bY}P(Y)\nonumber\\
&=-\langle X\rangle+b\langle X^2\rangle+O(b^2).
\end{align}
To first order, $\langle X^2\rangle$ may be replaced by its field-free value, because it already carries a factor $b$. Hence
\begin{equation}
\langle X\rangle=\frac{b}{2}\langle X^2\rangle_0 .
\end{equation}
The field is made small first, at fixed $t$; then $t$ is made long. Dividing by $Nt$ and using (\ref{eq:D}),
\begin{equation}
v=\frac{\langle X\rangle}{Nt}
=b\,\frac{\langle X^2\rangle_0}{2Nt}
=\frac{qD}{k_{\mathrm B}T}E,
\qquad \mu=\frac{qD}{k_{\mathrm B}T}.
\label{eq:mu}
\end{equation}
With (\ref{eq:sigmamu}) this becomes the Nernst--Einstein relation
\begin{equation}
\sigma=\frac{nq^2D}{k_{\mathrm B}T}.
\label{eq:NE}
\end{equation}
One factor $q$ comes from the force on an ion and the other from the charge it carries, so the sign of $q$ does not matter.

A small crowded system tests this result. Three repelling ions hop on a ring of seven sites with random site energies and barriers. In units of the hop length, $k_{\mathrm B}T$ and the common prefactor of the hop rates, the computed drift per ion and unit force is $0.195821$. The diffusivity found separately from the field-free growth of $\langle X^2\rangle$ is $0.195823$. The difference in the last digit comes from the finite steps used for the numerical derivatives.

\subsection*{The numbers}

For $q=e$ the thermal voltage is
\begin{equation}
\frac{k_{\mathrm B}T}{e}
=\frac{1.380649\times10^{-23}\times500}{1.602177\times10^{-19}}\ \mathrm V
=0.043087\ \mathrm V .
\end{equation}
The mobility is therefore
\begin{equation}
\mu=\frac{10^{-12}\ \mathrm{m^2/s}}{0.043087\ \mathrm V}
=2.321\times10^{-11}\ \mathrm{m^2/(V\,s)},
\end{equation}
or $2.321\times10^{-7}\ \mathrm{cm^2/(V\,s)}$. Finally,
\begin{align}
\sigma&=10^{28}\times1.602\times10^{-19}\times2.321\times10^{-11}\ \mathrm{S/m}\nonumber\\
&=0.0372\ \mathrm{S/m}=3.72\times10^{-4}\ \mathrm{S/cm}.
\end{align}
The units agree, since $\mathrm{m^{-3}\,C\,m^2/(V\,s)}=\mathrm{A/(V\,m)}=\mathrm{S/m}$.

In a field of $10\ \mathrm{V/cm}$ the ions drift at only $23.2\ \mathrm{nm/s}$, yet the current density is $3.72\ \mathrm{mA/cm^2}$. The large density makes up for the slow motion.

\subsection*{Temperature}

Equation (\ref{eq:NE}) contains $1/T$, but this is not the main temperature dependence. For activated hops $D\propto e^{-E_{\mathrm a}/k_{\mathrm B}T}$. Take a rough $E_{\mathrm a}=0.65\ \mathrm{eV}$ and hold $n$ fixed. Then
\begin{equation}
\frac{\sigma(510\ \mathrm K)}{\sigma(500\ \mathrm K)}
=\frac{500}{510}\exp\left[\frac{E_{\mathrm a}}{k_{\mathrm B}}
\left(\frac1{500\ \mathrm K}-\frac1{510\ \mathrm K}\right)\right]
=1.318 .
\end{equation}
Ten kelvin raise the conductivity by about 32\,\%, to $0.049\ \mathrm{S/m}$. The diffusivity must therefore belong to the temperature at which $\sigma$ is wanted.

\subsection*{Field strength}

Consider independent hops of length $a$ over high, symmetric barriers, with rate $\Gamma$ in each direction when $E=0$. The barrier top lies half a hop away, so the field changes the two barriers by $\mp qEa/2$. With $y=qEa/(2k_{\mathrm B}T)$,
\begin{equation}
v=a\Gamma\left(e^{y}-e^{-y}\right)=2a\Gamma\sinh y .
\end{equation}
Without a field there are $2\Gamma t$ uncorrelated hops in time $t$, so $\langle x^2\rangle=2\Gamma a^2t$ and $D=\Gamma a^2$. For small $y$ the velocity becomes $2a\Gamma y=qDE/(k_{\mathrm B}T)$, in agreement with (\ref{eq:mu}). The mobility exceeds this limit by the factor $\sinh y/y$, which reaches $1.01$ at $y=0.2446$.

Taking the ion spacing $n^{-1/3}=0.464\ \mathrm{nm}$ as the hop length, the corresponding field is
\begin{equation}
E=\frac{2y}{a}\frac{k_{\mathrm B}T}{e}
=\frac{2\times0.2446\times0.043087\ \mathrm V}{0.464\times10^{-9}\ \mathrm m}
\approx0.45\ \mathrm{MV/cm}.
\end{equation}
This field is a scale for independent hops over equal barriers, not a general limit for crowded or disordered solids. Unequal sites and barriers can change the size of the deviation and even its sign. Even for equal barriers the sinh law is approximate. For an overdamped ion in a cosine potential with a barrier of $15.09\,k_{\mathrm B}T$ and $y=1$, the computed mobility gain is $1.158$, against $\sinh 1=1.175$.

In a bulk sample, heating sets in well before this nonlinearity if the field is sustained. Thin films with cooled faces are an exception: for thickness $w$ and a rough thermal conductivity $\kappa=1\ \mathrm{W/(m\,K)}$ the steady peak rise $\sigma E^2w^2/(8\kappa)$ at this field stays below the $0.36\ \mathrm K$ that changes $\sigma$ by 1\,\% when $w$ is under about $0.2\ \mu\mathrm m$. With a rough heat capacity $C=2.5\ \mathrm{J/(cm^3\,K)}$ and no heat loss, the heating rate $\sigma E^2/C$ is $0.015\ \mathrm{K/s}$ at $10\ \mathrm{V/cm}$, but $3\times10^7\ \mathrm{K/s}$ at $0.45\ \mathrm{MV/cm}$.

\subsection*{A real case}

The ion density lies in the regime of a sodium-rich silicate glass. For the composition $\mathrm{Na_2O\cdot3SiO_2}$, with molar mass $M=242.23\ \mathrm{g/mol}$ and a rough mass density $\rho=2.5\ \mathrm{g/cm^3}$, the sodium density is $2\rho N_{\mathrm A}/M=1.24\times10^{28}\ \mathrm{m^{-3}}$. A conductivity of $10^{-5}$ to $10^{-4}\ \mathrm{S/cm}$ near $500\ \mathrm K$ is a plausible rough size for such a glass, so the value found above is on the high side: with $E_{\mathrm a}=0.65\ \mathrm{eV}$ it needs a prefactor of $\sigma T$ near $7\times10^5\ \mathrm{S\,K/cm}$. Composition and thermal history can shift the conductivity considerably. The reading of $D$ as a charge diffusivity needs care here, because a measurement with marked ions gives a different quantity. Variation 1 gives the size of the change.

\section*{Variation 1: the given value is a tracer diffusivity}

\emph{Suppose that $10^{-12}\ \mathrm{m^2/s}$ is the diffusivity $D^*$ of marked ions. What is the conductivity?}

Equation (\ref{eq:NE}) needs $D=D^*/H$, where $H=D^*/D$ is the Haven ratio. A simple model shows why $H$ can differ from one. Let a single vacancy wander through a simple cubic lattice of otherwise identical ions. Each vacancy hop moves one ion the opposite way. The vacancy's successive hops are independent, so the total displacement $X$ has no memory.

A marked ion does have a memory: just after its jump, the vacancy is right behind it and may take it back. By symmetry about the jump direction, the mean next jump is $c$ times the last one, where $c$ is the mean cosine between them. Repeating the argument gives $c^k$ for jumps $k$ steps apart. Each such pair enters the squared displacement twice, so relative to motion without memory
\begin{equation}
H=1+2\sum_{k=1}^{\infty}c^k
=1+\frac{2c}{1-c}=\frac{1+c}{1-c}.
\end{equation}
In a periodic cell of 342 ions, $c=-0.208$ and $H=0.656$. Solving the full master equation for the marked ion and the vacancy gives the same $H$. Larger cells lower it slightly, to about $0.653$. The conductivity becomes
\begin{equation}
\sigma=\frac{0.0372\ \mathrm{S/m}}{0.656}=0.057\ \mathrm{S/m}.
\end{equation}
A glass is not a cubic lattice with one vacancy. With a rough glass value $H=0.4$ the result is $0.093\ \mathrm{S/m}$, which is $2.5$ times the answer obtained by inserting $D^*$ directly.

\section*{Variation 2: electrodes that block the ions}

\emph{A sample of thickness $L=1\ \mathrm{mm}$ lies between electrodes that ions cannot cross. At which frequencies does a measurement give $\sigma$?}

Ions pile up or are depleted at the electrodes and form double layers. The dilute-solution estimate of their thickness is the Debye length $\sqrt{\varepsilon k_{\mathrm B}T/(nq^2)}$. With a rough relative permittivity of $8$ it is $0.044\ \mathrm{nm}$, about a tenth of the ion spacing, so the dilute picture fails. As a crude replacement, take an insulating layer of thickness $d=0.464\ \mathrm{nm}$ at each electrode, with the same permittivity $\varepsilon$ as the bulk.

For unit area and a voltage with time dependence $e^{i\omega t}$, small enough for the layers to respond linearly, bulk and layers in series have the impedance
\begin{equation}
Z=\frac{L}{\sigma+i\omega\varepsilon}+\frac{2d}{i\omega\varepsilon}.
\end{equation}
Put both terms over a common denominator and invert. With $\tau_\varepsilon=\varepsilon/\sigma$ and $\tau=\tau_\varepsilon(1+L/2d)$,
\begin{equation}
\frac LZ=i\omega\varepsilon\,\frac{L}{2d}\,
\frac{1+i\omega\tau_\varepsilon}{1+i\omega\tau}.
\end{equation}
Multiplying numerator and denominator by $1-i\omega\tau$ gives the real part, which is the apparent conductivity:
\begin{equation}
\sigma_{\mathrm{app}}
=\varepsilon\frac{L}{2d}\,
\frac{\omega^2(\tau-\tau_\varepsilon)}{1+\omega^2\tau^2}
=\sigma\left(\frac{L}{L+2d}\right)^2
\frac{\omega^2\tau^2}{1+\omega^2\tau^2}.
\end{equation}
The last step uses $\tau-\tau_\varepsilon=\tau_\varepsilon L/2d=\tau L/(L+2d)$ and $\varepsilon=\sigma\tau_\varepsilon$.

Since $L\gg2d$, half the bulk value appears at $\omega\tau=1$. Here $\tau_\varepsilon=1.9\ \mathrm{ns}$ and $\tau=2.1\ \mathrm{ms}$, so the corner frequency $1/(2\pi\tau)$ is about $78\ \mathrm{Hz}$. At $1\ \mathrm{Hz}$ the apparent conductivity is only $6.2\times10^{-6}\ \mathrm{S/m}$; at $10\ \mathrm{kHz}$ it is $0.0372\ \mathrm{S/m}$. Above about $84\ \mathrm{MHz}$, where $\omega\varepsilon>\sigma$, the bulk current in this model is mainly capacitive. The model, however, takes $\sigma$ as independent of frequency, whereas (\ref{eq:D}) defines $D$ at long times. When $\omega$ is no longer small compared with the rough hop rate $D/d^2\approx5\times10^6\ \mathrm{s^{-1}}$, that is, at frequencies approaching $1\ \mathrm{MHz}$, the in-phase current of crowded ions can differ from the value given by $\sigma$. A measurement of $\sigma$ should therefore stay well below this range and well above the lower corner. The lower corner depends on the assumed layer: for $L\gg2d$ it is proportional to $d/L$. A steady voltage gives no lasting current in this model, although the ions in the bulk are as mobile as before. The remaining digits are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
LATTICE TESTS (reduced units)
ring: sites 7, ions 3
ring: drift per ion and unit force = 0.195821
ring: charge diffusivity, no field = 0.195823
reversal test: force 0.8, s 0.3, time 1.5
reversal: <exp(sX)> = 1.46082651
reversal: <exp(-(s+f)X)> = 1.46082651
vacancy cell: 7 sites per edge, 342 ions
mean cosine of successive jumps = -0.2077
Haven ratio, vacancy model = 0.6561
tilted cosine: force 2.0, barrier 15.09 kBT
mobility gain: computed 1.1583, sinh 1.1752
WORKED EXAMPLE
ion density = 1.0e+28 m^-3
charge diffusivity = 1.0e-12 m^2/s
temperature = 500 K
elementary charge = 1.602177e-19 C
Boltzmann constant = 1.380649e-23 J/K
thermal voltage = 0.043087 V
mobility = 2.3209e-07 cm^2/(V s)
conductivity = 0.03718 S/m = 3.718e-04 S/cm
ion spacing n^(-1/3) = 0.464 nm
low field = 10 V/cm
drift speed at low field = 23.21 nm/s
current density there = 3.718 mA/cm^2
glass mass density (rough) = 2.5 g/cm^3
glass formula mass = 242.23 g/mol
sodium density of the glass = 1.24e+28 m^-3
NEGLECTED EFFECTS
sigma if D is tracer, model = 0.0567 S/m
Haven ratio of glass (rough) = 0.4
sigma if D is tracer, glass = 0.0930 S/m
activation energy (rough) = 0.65 eV
sigma at 510 K = 0.0490 S/m
relative rise for 10 K = 31.8 %
qEa/(2kBT) at 1 % deviation = 0.2446
field of 1 % deviation = 0.454 MV/cm
heat capacity (rough) = 2.5 J/(cm^3 K)
heating rate at low field = 0.0149 K/s
heating rate at 1 % field = 3.07e+07 K/s
relative permittivity (rough) = 8.0
Debye length = 0.0436 nm
sample thickness = 1 mm
dielectric relaxation time = 1.905 ns
blocking time = 2.052 ms
lower corner frequency = 77.6 Hz
upper corner frequency = 83.6 MHz
apparent sigma at 1 Hz = 6.18e-06 S/m
apparent sigma at 10 kHz = 0.03718 S/m
\end{verbatim}
